# Central strain of a mismatched dot from periodic valence-force boxes

An InAs-like dot grown inside a GaAs-like crystal is squeezed by its surroundings, and the squeeze shifts the band edges that its electrons and holes feel. An atomistic calculation of the squeeze uses a finite, periodically repeated box, so the dot also feels all its copies. Elastic strain falls off only as the inverse cube of distance, and in a box eight lattice constants wide the copies move the conduction edge of the example below by roughly 40 to 50 meV, depending on the box condition. This note gives a relaxation scheme, derives the box error, and removes it.

## Model and conventions

The dot is centred on a cation of a zincblende matrix with lattice constant $a$. The box is a cube of $N$ cells per side, $L=Na$, $V=L^3$ (undeformed). All cations within radius $R$ belong to the dot material; the anions are common. The central cation has four bonds of equal length $r$, by tetrahedral symmetry, and the central strain is

$$e=\frac{r}{d_{\rm dot}}-1 ,$$

with $d_{\rm dot}$ the unstrained dot bond. Tension is positive. To first order the volume strain is $3e$.

Two box conditions are used. A *fixed* box keeps the matrix lattice constant, so its mean strain is zero. A *free* box has one extra variable, a uniform strain $\eta$, chosen so that the mean stress is zero.

The valence-force energy is

$$E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}(r^2-d^2)^2+\sum_{\rm angles}\frac{3\beta}{8d_jd_k}\Big(\mathbf r_j\cdot\mathbf r_k+\frac{d_jd_k}{3}\Big)^2 .$$

An angle between unlike bonds takes the geometric mean of the two $\beta$. Ionic charges are left out.

**Gradient.** Let $\mathbf b_t$, $t=1\dots4$, be the bonds at one atom, all directed from cation to anion. Define $Q_{ts}=\mathbf b_t\cdot\mathbf b_s-T_{ts}$, with $T_{tt}=d_t^2$ and $T_{ts}=-d_td_s/3$ for $t\ne s$. With $K_{tt}=3\alpha_t/8d_t^2$ and $K_{ts}=3\sqrt{\beta_t\beta_s}/8d_td_s$, the atom's energy is $\frac12\sum_{ts}K_{ts}Q_{ts}^2$. The half is right for both terms: a bond is met at its two end atoms, and an angle appears as $ts$ and $st$. Since $K$ and $Q$ are symmetric,

$$dE=\sum_{ts}K_{ts}Q_{ts}(d\mathbf b_t\cdot\mathbf b_s+\mathbf b_t\cdot d\mathbf b_s)
\;\Rightarrow\;\frac{\partial E}{\partial\mathbf b_t}=2\sum_sK_{ts}Q_{ts}\mathbf b_s .$$

Contributions from the two ends of a bond are added. With $\mathbf b=(1+\eta)\boldsymbol\delta+\mathbf u_{\rm anion}-\mathbf u_{\rm cation}$, where $\boldsymbol\delta$ is the ideal matrix bond, the bond gradient is added to the anion, subtracted from the cation, and its product with $\boldsymbol\delta$, summed over bonds, is $\partial E/\partial\eta$.

## Elastic constants of the matrix

The image error needs the matrix constants. A cell has 8 atoms, 16 bonds, 48 angles and volume $a^3=64d^3/(3\sqrt3)$.

*Uniform strain* $\epsilon$. Here $r^2-d^2=2\epsilon d^2$, and each angle bracket is $-2\epsilon d^2/3$. The cell energy is $24\alpha\epsilon^2d^2+8\beta\epsilon^2d^2$. Equating its density to $\frac32(C_{11}+2C_{12})\epsilon^2$ gives

$$C_{11}+2C_{12}=3B=\frac{\sqrt3(3\alpha+\beta)}{4d}.$$

*Strain* $\mathrm{diag}(\gamma,-\gamma,0)$. The bonds lie along $\langle111\rangle$ and keep their length to first order. Of the six angles at an atom, four have brackets $\pm4\gamma d^2/3$ and two have zero. The cell energy is $8\cdot4\cdot\frac{3\beta}{8d^2}\cdot\frac{16\gamma^2d^4}{9}=\frac{64}{3}\beta\gamma^2d^2$, and the density is $(C_{11}-C_{12})\gamma^2$, so $C_{11}-C_{12}=\sqrt3\beta/d$.

*Shear* $\gamma$ in the $xy$ plane. The anions may shift by $w$ along $z$ relative to the cations. With $b=a/4=d/\sqrt3$, every bond has $r^2-d^2=\pm2(b^2\gamma+bw)$; two angles per atom have brackets $\pm2(b^2\gamma-bw)$ and the other four vanish. The cell energy is

$$\frac{24}{d^2}\big[\alpha(b^2\gamma+bw)^2+\beta(b^2\gamma-bw)^2\big].$$

Its minimum is at $w=-b\gamma(\alpha-\beta)/(\alpha+\beta)$, where the bracket equals $4b^4\gamma^2\alpha\beta/(\alpha+\beta)$. Equating the density to $\frac12C_{44}\gamma^2$ gives $C_{44}=\sqrt3\,\alpha\beta/[d(\alpha+\beta)]$.

The static response of the atomic force constants at wave number $0.05/a$, along [100], [110], [111] and [124], agrees with these constants to a relative $4.5\times10^{-5}$.

## Relaxation

Most of the box is nearly perfect matrix, whose stiffness is diagonal in wave vector. Displace each of the 24 coordinates of one cell in a small perfect crystal and record the gradients; this gives blocks $\Phi(\mathbf R)$, which reach only to adjacent cells. Then $\Phi(\mathbf k)=\sum_{\mathbf R}\Phi(\mathbf R)e^{-i\mathbf k\cdot\mathbf R}$ is a $24\times24$ matrix, and its inverse is the preconditioner. At $\mathbf k=0$ a pseudo-inverse leaves out rigid translation.

```
x = 0; g = gradient(x); pairs = []
repeat
  q = g; run first quasi-Newton loop over pairs (newest first)
  F = FFT(q);  F(k) = inverse Phi(k) * F(k);  step = inverse FFT(F)
  step_eta = q_eta/(9 B V) if box is free, else 0
  run second loop over pairs (oldest first)
  if g.step <= 0: stop with an error
  if g.step < 1e-14 * (its first value): return x
  x = x - step; y = new gradient - g
  if y.(-step) > 0: store (-step, y), keep the last 8
  g = new gradient
```

The factor $9BV$ is the second derivative of the uniform strain energy $\frac92BV\eta^2$. The product $g\cdot{\rm step}$ is about twice the energy still to be gained, so the stopping rule asks for displacements converged to about $10^{-7}$ in the energy norm, relative to the start.

**Cost.** One step takes $O(N^3)$ work for gradient and block products and $O(N^3\log N)$ for the transforms. In the example all five fixed boxes, from 4096 to 46,656 atoms, needed 12 steps. The largest stored array holds the inverse blocks: with the real-transform symmetry, $N=18$ has $18\cdot18\cdot10=3240$ of them, each with 576 complex numbers, or 30 MB in double precision.

**Stability.** No line search is used. This works when the dot is softer than the matrix, for then unit steps tend to be too short rather than too long. A much stiffer dot can make them overshoot. Strong compression is a second danger: the second derivative of a bond term is

$$\frac{3\alpha}{2d^2}\big[(r^2-d^2)\,\mathbf 1+2\mathbf r\mathbf r^{T}\big],$$

so a compressed bond has negative transverse stiffness, which the angle terms must outweigh. At the start the dot bonds are shortened by $1-0.565/0.606=6.8\,\%$. The sign check on $g\cdot{\rm step}$ does not detect such trouble: with a positive preconditioner and only pairs of positive curvature stored, the product stays positive apart from rounding. The energy should be watched instead, and if it keeps rising, a line search is needed. For the 8-cell box a start from random displacements changed $e$ by $4\times10^{-9}$, so no second minimum was met there.

## The dot as an elastic dipole

Far from the dot the matrix is linear. Write the stress as $\sigma=C\epsilon+\sigma^{\rm src}$, where $\sigma^{\rm src}$ collects everything that differs from the linear matrix and is concentrated at the dot. It acts on the matrix as a force density $f_i=\partial_j\sigma^{\rm src}_{ij}$. Integration by parts gives its first moment, the dipole:

$$P_{ij}=\int f_ix_j\,dV=-\int\sigma^{\rm src}_{ij}\,dV=p\,\delta_{ij},$$

isotropic by symmetry. In a fixed box the mean strain is zero, so $\partial E/\partial\eta=\int\sigma_{ii}\,dV=\int\sigma^{\rm src}_{ii}\,dV=-3p$, or

$$p=-\frac13\frac{\partial E}{\partial\eta}\Big|_{\eta=0}.$$

A dot that is too large for its hole pushes the box outwards and has $p>0$.

A point dipole has $f_i=-p\,\partial_i\delta(\mathbf r)$. In Fourier space equilibrium reads $k^2\Gamma_{ij}u_j=-ipk_i$, with $\Gamma_{ij}=C_{imjn}\hat k_m\hat k_n$. The volume strain is

$$\theta(\mathbf k)=ik_iu_i=p\,g(\hat{\mathbf k}),\qquad g=\hat{\mathbf k}\cdot\Gamma^{-1}\hat{\mathbf k}.$$

It depends on the direction of $\mathbf k$ but not on its length. In an isotropic matrix $g$ is the constant $1/C_{11}$, and an isolated dipole has no volume strain outside its core.

## Image strain

In the box $\mathbf k=2\pi\mathbf n/L$ with integer $\mathbf n$, and $\mathbf n=0$ is absent because the mean strain is fixed at zero. The images alone are the periodic sum minus the isolated field. At the dot centre, with Gaussian damping to give both parts a meaning,

$$\theta_{\rm img}=\frac{pS}{V},\qquad S=\lim_{s\to0}\Big[\sum_{\mathbf n\ne0}g(\hat{\mathbf n})e^{-sn^2}-\int g(\hat{\mathbf n})e^{-sn^2}d^3n\Big].$$

The prefactor of the integral agrees because $d^3k/(2\pi)^3=d^3n/V$. Let $\bar g$ be the average of $g$ over directions. The integral is $\bar g(\pi/s)^{3/2}$. The sum of $e^{-sn^2}$ over all $\mathbf n$ is also $(\pi/s)^{3/2}$, up to terms of order $e^{-\pi^2/s}$. Splitting $g=\bar g+(g-\bar g)$ and removing $\mathbf n=0$ leaves

$$S=-\bar g+\lim_{s\to0}\sum_{\mathbf n\ne0}(g-\bar g)e^{-sn^2}.$$

The first term is the missing uniform mode: a fixed box cannot swell. The second comes from the cubic anisotropy. Both are pure numbers divided by a stiffness, so both give errors of order $1/V$. Damping smears the dipoles and leaves an error linear in $s$ at leading order; $2S(s)-S(2s)$ removes it, here with $s=0.05$.

At the centre the image strain is isotropic by symmetry, $\theta_{\rm img}/3$ along each axis. If the dot answers a uniform applied strain with $M=de/d\eta$, then

$$e(V)=e_\infty+\frac AV+\dots,\qquad A_{\rm fixed}=\frac{MpS}{3}.$$

In a free box the energy contains $-3p\eta+\frac92BV\eta^2$, which is least at $\eta=p/(3BV)$. This strain adds to the image strain:

$$A_{\rm free}=\frac{Mp}{3}\Big(S+\frac1B\Big).$$

As $V\to\infty$ both conditions give the same $e_\infty$. In the isotropic case $S=-1/C_{11}$, and since $C_{11}>B$ for positive shear modulus, the two slopes have opposite signs: a fixed box over-compresses the dot and a free box under-compresses it.

**Next orders.** The image strain varies across the dot. Its gradient at the centre vanishes, because the images come in pairs at $\pm\mathbf R$ and a dipole's strain is even in position. The second derivatives of $1/r^3$ scale as $L^{-5}$, that is, as $V^{-5/3}$. The next odd source moment, which tetrahedral symmetry allows, gives strains that are odd in position and cancel in the same pairs. The image strain also changes $p$ by an amount of order $1/V$, which contributes at order $V^{-2}$. The power $V^{-5/3}$ wins only asymptotically: in the example below the $V^{-2}$ term is the larger remainder, clearly so for free boxes.

## Three ways to extrapolate

1. *Two boxes, one condition.* Eliminating $A$ from $e_i=e_\infty+A/V_i$ gives $e_\infty\approx(V_2e_2-V_1e_1)/(V_2-V_1)$.
2. *Several boxes.* Fit $1$, $1/V$ and one higher term by least squares. Try both $V^{-5/3}$ and $V^{-2}$, and keep the one that better predicts a box left out of the fit.
3. *One box size, both conditions.* Take
$$e_\infty\approx(1+BS)\,e_{\rm fixed}-BS\,e_{\rm free}.$$
The weights add to one, and the $1/V$ terms add to $\frac{Mp}{3}[(1+BS)S-BS(S+1/B)]=0$. Neither $M$ nor $p$ is needed.

## Worked example

The matrix has $a=0.565$ nm, $\alpha=41$ N/m and $\beta=9$ N/m; the dot has 0.606 nm, 35 N/m and 5.5 N/m. The misfit is $7.26\,\%$. A radius of 1.3 nm encloses 201 cations. The formulas give $C_{11}=120.4$, $C_{12}=56.6$, $C_{44}=52.2$ and $B=77.9$ GPa for the matrix, and a bulk modulus of 60.8 GPa for the dot.

| $N$ | $e$ fixed (%) | $e$ free (%) |
|---|---|---|
| 8 | −3.3515 | −2.7329 |
| 10 | −3.2150 | −2.9006 |
| 12 | −3.1543 | −2.9730 |
| 14 | −3.1233 | −3.0093 |
| 18 | −3.0954 | −3.0418 |

**Exponent.** For an error $\propto L^{-q}$ and sides in the ratio 1.5, the ratio of successive differences is $1.5^q$. The fixed boxes 8, 12 and 18 give $0.1973/0.0589=3.35$, so $q=2.98$; the free boxes give $q=3.08$. The derived leading value is 3.

**Limit.** Two fixed boxes, $N=14$ and 18, with volumes 494.9 and 1051.9 nm³, give

$$e_\infty\approx\frac{1051.9(-3.0954)-494.9(-3.1233)}{557.0}\,\%=-3.071\,\%.$$

Three-term fits to $N=10$ to 18 with $V^{-5/3}$ give $-3.0705\,\%$ for fixed and $-3.0704\,\%$ for free boxes; with $V^{-2}$ as the third term both give $-3.0705\,\%$, and the free box $N=8$ is predicted to $4\times10^{-5}$ instead of $10^{-3}$ percentage points. A $V^{-5/3}$ fit to the four smaller fixed boxes predicts the strain at $N=18$ to within $5\times10^{-7}$. These figures measure the extrapolation, not the accuracy of the force model.

**Slopes.** The direction average is $\bar g=0.00742$ GPa⁻¹ and the image sum is $S=-0.00597$ GPa⁻¹, so $S/\bar g=-0.80$. The 18-cell box has $p=829$ eV $=132.8$ GPa nm³, and uniform strains of $\pm0.002$ on the fixed 12-cell box give $M=0.988$. Then

$$A_{\rm fixed}=\frac{0.988\cdot132.8\cdot(-0.00597)}{3}=-0.261\ {\rm nm^3},$$

against a fitted $-0.262$ nm³. For free boxes the prediction is 0.301 and the fit 0.298 nm³. These fits use $V^{-5/3}$; with $V^{-2}$ instead the fitted slopes are $-0.2615$ and 0.301 nm³. Without the anisotropic part of $S$ the fixed slope would be $-0.325$ nm³, which is 24 % too large in magnitude. An isotropic image correction is therefore not enough for this matrix. The model's $C_{44}$ lies below the roughly 60 GPa of GaAs; with $C_{11},C_{12},C_{44}=119,\,53.4,\,59.6$ GPa one finds $S/\bar g=-0.78$ and an excess of 29 %. $S$ and $B$ must always be those of the force model that is relaxed.

**One box size.** With $BS=-0.465$, the smallest boxes give $0.535(-3.3515)+0.465(-2.7329)=-3.064\,\%$. The error falls from 0.28 percentage points in the fixed box to about 0.006. At $N=12$ the same weights give $-3.070\,\%$.

**Continuum estimate.** Let a linear sphere have misfit $m$ and bulk modulus $B_d$. Replace it by matrix material with a stress-free strain $\epsilon^*$, whose dipole density is $3B\epsilon^*$. The Fourier transform of a sphere depends only on $|\mathbf k|$, so $g$ is averaged over directions at the centre and the strain there, relative to the matrix, is $t=B\bar g\,\epsilon^*$. Equal pressures require $B_d(t-m)=B(t-\epsilon^*)$, hence

$$t=\frac{B_dm}{B_d+B[1/(B\bar g)-1]}=\frac{60.8\cdot0.0726}{60.8+56.8}=0.0375 .$$

Relative to the dot lattice this is $0.565\cdot1.0375/0.606-1=-3.27\,\%$, which is 6 % larger in magnitude than the atomistic limit. The estimate lacks both nonlinearity and the atomic structure of the dot; their shares were not separated.

## From strain to band edge, and to real dots

With a rough deformation potential of $-5$ eV per unit volume strain, the local conduction edge rises by $-5\cdot3\cdot(-0.0307)$ eV $=0.46$ eV. Using the full volume change $(1+e)^3-1=-0.0893$ instead of $3e$ would give 0.45 eV. The box error of this edge is $+42$ meV (fixed) or $-51$ meV (free) at $N=8$, and $+3.7$ or $-4.3$ meV at $N=18$. These are shifts of the dot edge alone. The copies strain the matrix too: at $N=8$ its mean volume strain beyond 1.8 nm from the centre is $-0.012$ (fixed) or $+0.007$ (free), which moves its edge by $+59$ or $-34$ meV at the same deformation potential. The error of the well depth is the difference of the two shifts; it is smaller here, and in the fixed box of opposite sign.

This is a local edge, not an electron level. In a spherical well of depth $U$, with one mass $m_e^*$ inside and outside, the first bound state appears when $\sqrt{2m_e^*U}\,R/\hbar=\pi/2$. For a rough 0.5 eV and 0.04 electron masses this needs $R=2.2$ nm, so the example dot would not bind an electron. Linear continuum elasticity has no length scale, so the strain should carry over to larger dots at equal $R/L$. A dot of radius 1.95 nm in 18 cells has $e=-3.18\,\%$, against $-3.15\,\%$ for 1.3 nm in 12 cells.

The lattice and force constants are rough values typical of InAs and GaAs, but the dot is far from typical. Grown InAs dots are usually flat, some tens of nanometres wide and a few high, and mixed with gallium. Mixing has a large effect: with 30 % matrix cations, treated as averaged dot parameters in the 12-cell fixed box, the strain-induced shift falls by 143 meV. Flatness can be sized by its limit, a wide and very thin (001) plate. Its in-plane lattice constant is that of the matrix, so its in-plane strain is $e_\parallel=0.565/0.606-1=-0.068$. It is free to expand along its normal, by $-2(C_{12}/C_{11})e_\parallel$ in linear elasticity. The elastic constants here are those of the dot, $C_{11}=85.0$ and $C_{12}=48.7$ GPa by the formulas above. The volume strain is then $2e_\parallel(1-C_{12}/C_{11})=-0.058$, a shift of 0.29 eV, against 0.49 eV for the linear sphere. In the force model at full strain the plate expands by 7.2 % along its normal and the shift is 0.315 eV, a fall of 0.15 eV from the atomistic 0.46 eV. The anharmonicity of the real crystal differs from that of the model and need not reduce the fall; in either case it is comparable to the effect of mixing. In linear elasticity flattened spheroids lie between the two limits; facets can shift the value slightly. A biaxial strain also appears that the sphere's centre lacks. The model's bulk modulus has zero pressure derivative at equilibrium. With an assumed real value of 4.5, the modulus rises, to first order in $e$, by a fraction $4.5\cdot3|e|$ at full compression. Half of this, the average over the compression, suggests a dot stiffer by a factor $1+\frac12\cdot4.5\cdot3\cdot0.0307=1.21$, which lowers the shift by 46 meV in the 12-cell box. This first-order factor is somewhat low: in the continuum sphere it gives 47 meV, and a Murnaghan equation of state with the same derivative gives 53 meV. Thermal mismatch, for a rough expansion difference of $1.2\times10^{-6}$ K⁻¹ and 220 K of cooling, matters by about 2 meV. The relative change caused by a surface at depth $h$ scales as $(R/h)^3$, with a prefactor not computed here. The cube is $3\times10^{-4}$ for this dot at 20 nm, but 0.1 for a dot of 10 nm radius at the same depth. The changes from mixing, shape and stiffening exceed the extrapolation error by far, so for a real dot composition and shape deserve the effort before larger boxes do.

## Failure modes

- **Dot changed with the box.** The law holds for a fixed set of dot atoms. Scaling $R$ with $L$ keeps the relative image error constant, and nothing converges.
- **Non-cubic boxes.** The image strain at the centre is then in general not isotropic, and $S$ must be replaced by a tensor for that box shape. The $1/V$ law survives for boxes of one shape.
- **Off-centre points.** At a fixed point of the dot in a cubic box the image strain differs from its central value only at order $V^{-5/3}$, so $S$ still holds at leading order. But $M$ must be replaced by the response of the local strain at that point.
- **Dots without cubic symmetry.** A flat dot has an anisotropic dipole $P_{ij}$. The leading order is still $1/V$ at fixed shape, but the slopes and the one-size weights above no longer apply.
- **Boxes too tight.** When the dot nearly fills the box, the higher orders are not small and the expansion loses its use.
- **Loose relaxation.** Extrapolation from $N=14$ and 18 multiplies an error in the larger box by $1051.9/557.0=1.9$. The strain must be converged well below the differences between boxes.
- **Mixed box conditions.** Fixed and free results have different slopes, here of opposite sign, and cannot share one fit line.

The full numerical output follows.

## Values computed for the example and the checks

```
matrix: a = 0.565 nm, alpha = 41.0 N/m, beta = 9.0 N/m
dot: a = 0.606 nm, alpha = 35.0 N/m, beta = 5.5 N/m
dot radius = 1.30 nm, cations in dot = 201
lattice misfit = 7.257 %
matrix C11, C12, C44 = 120.4, 56.6, 52.2 GPa
bulk modulus: matrix 77.9, dot 60.8 GPa
largest elastic response error = 4.5e-05 (relative)
model pressure derivative of bulk modulus = 0.0000
cells, side nm, atoms, steps, e fixed %, e free %, p eV
  8   4.520   4096  12  -3.35153  -2.73291  822.055
 10   5.650   8000  12  -3.21497  -2.90061  825.889
 12   6.780  13824  12  -3.15425  -2.97295  827.533
 14   7.910  21952  12  -3.12330  -3.00932  828.358
 18  10.170  46656  12  -3.09538  -3.04184  829.094
change of e from random start = 4.0e-09
size exponent: fixed 2.982, free 3.079
fitted limit, fixed boxes = -3.07052 %
fitted limit, free boxes = -3.07043 %
two-box limit (14 and 18 cells) = -3.07058 %
held-out error at 18 cells = 0.000049 % strain
mean response g_mean = 0.007424 1/GPa
image sum S = -0.005965 1/GPa, S/g_mean = -0.8035
dot response M = 0.9880
slope fixed: fit -0.26190, predicted -0.26096 nm^3
slope free: fit 0.29829, predicted 0.30081 nm^3
slope fixed without anisotropy = -0.32478 nm^3
linear continuum central strain = -3.269 %
e, radius 1.95 nm in 18 cells = -3.1846 %
deformation potential (rough) = -5.0 eV
conduction-edge shift at limit = 460.6 meV
edge error, fixed: 8 cells 42.15, 18 cells 3.73 meV
edge error, free: 8 cells -50.64, 18 cells -4.30 meV
edge change, 30 % matrix cations in dot = -143.3 meV
assumed real pressure derivative = 4.5, dot stiffness factor = 1.207
edge change from that stiffening = -45.8 meV
expansion difference = 1.2e-06 1/K, cooling = 220 K
edge change from thermal mismatch, size = 1.68 meV
surface measure (R/depth)^3 at 20 nm = 2.7e-04
binding estimate: depth 0.5 eV, mass 0.04 m_e, least radius 2.17 nm
```
